# How does retrapping turn an exponential afterglow into a 1/t² decay?

**Question.** I describe a ZnS:Cu phosphor by one kind of electron trap and one kind of recombination centre. If a trapped electron escapes at the rate $s\,e^{-E/kT}$ and then recombines, I get an exponential afterglow at fixed temperature. The Garlick–Gibson formula has an intensity proportional to $n^2$ instead, with a constant $s'=s/N$. How does it follow from the rate equations, and what has to be assumed? And why should the glow peak, measured while heating, move when I fill more traps beforehand?

---

**Answer.** The square comes from competition. A released electron can meet an empty trap or a centre holding a hole. If both capture it equally well, the probability that it recombines is $n/N$. The release rate is itself proportional to $n$, so the light goes as $n^2$. Here is the full argument.

## 1. Premises and rate equations

All densities are per unit volume:

- $N$: electron traps, of which $n$ are filled;
- $m$: recombination centres holding a hole;
- $n_c$: electrons in the conduction band.

The trap depth $E>0$ is measured from the conduction band edge down to the trap level, $k$ is Boltzmann's constant and $T$ is the absolute temperature. I assume the following.

1. Excitation is off, and holes stay on their centres until an electron arrives.
2. Trapped electrons leave through the conduction band alone, each at the rate
$$p(T)=s\,e^{-E/kT},$$
with $s$ constant.
3. Free electrons are captured by empty traps with coefficient $A_n$ and by hole-holding centres with coefficient $A_m$.
4. Each recombination emits one photon, so the intensity $I$ counts photons per volume and time.
5. The crystal is neutral, with no other charged defects taking part: $m=n+n_c$.

Counting gains and losses gives

$$\frac{dn}{dt}=-pn+A_n(N-n)n_c, \tag{1}$$

$$\frac{dn_c}{dt}=pn-A_n(N-n)n_c-A_m m\,n_c, \tag{2}$$

$$I=-\frac{dm}{dt}=A_m m\,n_c. \tag{3}$$

Adding (1) and (2) gives $d(n+n_c)/dt=-A_m m n_c=dm/dt$, so neutrality is preserved once it holds.

## 2. Quasi-equilibrium

The next premise is that the conduction band stores few electrons and that its population changes slowly:

$$n_c\ll n,\qquad \left|\frac{dn_c}{dt}\right|\ll\left|\frac{dn}{dt}\right|. \tag{4}$$

The clock starts after any initial transient in $n_c$ has ended. The first condition turns neutrality into $m=n$. The second lets us set the right side of (2) to zero, because the difference between trap loss and recombination is then small compared with either. Hence

$$n_c=\frac{pn}{A_m m+A_n(N-n)}.$$

Putting this into (3) with $m=n$ gives the one-trap one-centre intensity

$$\boxed{I=-\frac{dn}{dt}=\frac{s\,n^2A_m\,e^{-E/kT}}{A_m n+A_n(N-n)}} \tag{5}$$

This is the release rate $pn$ times the probability $A_m n/[A_m n+A_n(N-n)]$ that a released electron recombines at its next capture.

## 3. Your exponential: negligible retrapping

If $A_n(N-n)\ll A_m n$, the probability is close to one and (5) becomes

$$I=-\frac{dn}{dt}=pn .$$

At fixed temperature this gives $n=n_0e^{-pt}$ and $I=pn_0e^{-pt}$, where $n_0$ is the initial density of filled traps. This is first-order kinetics.

The condition concerns $n$ as well as the coefficients. The two capture rates are equal at

$$n_*=\frac{A_n}{A_n+A_m}\,N,$$

and for $n<n_*$ retrapping is faster than recombination. For any $A_n>0$, emptying the traps therefore eventually violates the condition $A_n(N-n)\ll A_m n$.

To see what follows, put $r=A_n/A_m$ and separate variables in (5) at fixed $T$:

$$p\,dt=-\frac{n+r(N-n)}{n^2}\,dn=-\left[\frac{1-r}{n}+\frac{rN}{n^2}\right]dn .$$

Integrating from $n_0$ to $n$,

$$pt=(1-r)\ln\frac{n_0}{n}+rN\left(\frac1n-\frac1{n_0}\right). \tag{6}$$

For $r=0$ this is the exponential. For $r>0$, let $t\to\infty$. The right side can grow without bound only if $n\to0$. Multiplying by $n$ and using $n\ln n\to0$ gives $npt\to rN$. Equation (5) then yields

$$I\,t^2=\frac{(npt)^2}{p\,[n+r(N-n)]}\;\longrightarrow\;\frac{rN}{p}. \tag{7}$$

Within the quasi-equilibrium model, any non-zero retrapping therefore ends in a $1/t^2$ tail. Equal coefficients are special because the kinetics are second order from the start.

## 4. The Garlick–Gibson limit: equal coefficients

Set $A_n=A_m=A$. The denominator of (5) becomes

$$An+A(N-n)=AN,$$

which does not depend on $n$. The coefficient $A$ cancels, leaving

$$I=-\frac{dn}{dt}=s'n^2e^{-E/kT},\qquad s'=\frac sN. \tag{8}$$

The $n$ centres holding holes and the $N-n$ empty traps make $N$ equally effective targets, whatever the filling. Note the units: $s$ is a rate, while $s'$ is a volume per time.

### Afterglow at fixed temperature

Since $d(1/n)/dt=-n^{-2}\,dn/dt=p/N$,

$$\frac1n=\frac1{n_0}+\frac{pt}{N}.$$

With the time constant $\tau=N/(n_0p)$ this reads

$$n=\frac{n_0}{1+t/\tau},\qquad I=\frac{I_0}{(1+t/\tau)^2},\qquad I_0=\frac{pn_0^2}{N}. \tag{9}$$

Inserting $\tau$ into the numerator gives an equivalent form:

$$I=\frac{N}{p\,(t+\tau)^2}. \tag{10}$$

For $t\gg\tau$ this becomes $I\approx N/(pt^2)$, in agreement with (7) at $r=1$. The initial filling enters (10) through $\tau$ alone, so it drops out of the late afterglow. A better-filled phosphor starts brighter but also has the shorter $\tau$.

### Glow curve during heating

Now heat linearly, $T=T_0+bt$ with $b>0$. Equation (8) becomes

$$\frac{d}{dT}\frac1n=\frac{s'}{b}\,e^{-E/kT}.$$

Define

$$J(T)=\int_{T_0}^{T}e^{-E/kT'}\,dT'.$$

Integration gives $1/n=1/n_0+(s'/b)J$, and (8) then yields

$$\boxed{I(T)=\frac{n_0^2\,s'\,e^{-E/kT}}{\left[1+\dfrac{n_0s'}{b}\displaystyle\int_{T_0}^{T}e^{-E/kT'}dT'\right]^2}} \tag{11}$$

For numerical work the integral has the closed form

$$J(T)=\left[T'e^{-E/kT'}+\frac Ek\,\mathrm{Ei}\!\left(-\frac{E}{kT'}\right)\right]_{T_0}^{T},\qquad \mathrm{Ei}(-x)=-\int_x^\infty\frac{e^{-y}}{y}\,dy ,$$

as differentiation confirms.

## 5. Why the peak moves down when more traps are filled

Take the logarithmic derivative of (11):

$$\frac{d\ln I}{dT}=\frac{E}{kT^2}-\frac{2(n_0s'/b)\,e^{-E/kT}}{1+(n_0s'/b)J(T)} .$$

Multiplying through by positive factors shows that $I$ rises where $G(T)<b/(n_0s')$ and falls where $G(T)>b/(n_0s')$, with

$$G(T)=\frac{2kT^2}{E}\,e^{-E/kT}-J(T).$$

The peak temperature $T_m$ therefore obeys

$$G(T_m)=\frac{b}{n_0s'}. \tag{12}$$

The derivative of $G$ settles the matter. The first term contributes $(2+4kT/E)e^{-E/kT}$ and $J$ removes $e^{-E/kT}$, so

$$G'(T)=\left(1+\frac{4kT}{E}\right)e^{-E/kT}>0 . \tag{13}$$

$G$ rises steadily and without bound. If it starts below $b/(n_0s')$ at $T_0$, there is exactly one peak above $T_0$. Raising $n_0$ lowers the right side of (12), so $T_m$ must fall. Differentiating (12) with respect to $\ln n_0$ gives the rate:

$$\frac{dT_m}{d\ln n_0}=-\frac{b\,e^{E/kT_m}}{n_0s'\,(1+4kT_m/E)}<0. \tag{14}$$

There are simple bounds on this shift. The function $(kT^2/E)e^{-E/kT}$ has the derivative $(1+2kT/E)e^{-E/kT}$, which exceeds $e^{-E/kT}$. Hence $0<J(T)<(kT^2/E)e^{-E/kT}$ for $T>T_0$. Using this in $G$, and then in (12) and (14),

$$\frac{kT_m^2}{E+4kT_m}<\left|\frac{dT_m}{d\ln n_0}\right|<\frac{2kT_m^2}{E+4kT_m}. \tag{15}$$

Compare first-order kinetics. There $n=n_0\exp[-(s/b)J]$, and the maximum of $pn$ satisfies

$$\frac{E}{kT_m^2}=\frac sb\,e^{-E/kT_m},$$

which contains no $n_0$. The physical difference is the fractional emptying rate $-\dot n/n$. It is $p$ in first order and $pn/N$ in (8). In the second case a fuller set of traps empties faster in proportion, so the light peaks earlier in the ramp.

## 6. Does the solution respect quasi-equilibrium?

For equal coefficients, $n_c=pn/(AN)$. Differentiating this and dividing by $|dn/dt|=pn^2/N$ gives

$$\frac{dn_c/dt}{|dn/dt|}=-\frac{p}{AN}+\frac{bE}{kT^2An}. \tag{16}$$

At fixed temperature, $b=0$ and the second term is absent. The two terms have opposite signs, so the magnitude of the sum cannot exceed the larger term. Condition (4) is met consistently if both terms are small, since the first is also the ratio $n_c/n$ apart from its sign. Thus $A$ cancels from the intensity but still decides whether the formula may be used.

## 7. Numerical illustration: a ZnS:Cu-type phosphor

Take a model phosphor of the ZnS:Cu kind, with the copper centres playing the part of the recombination centres. Its parameters are assumed:

- $E=$ 0.7 eV and $s=$ 10¹¹ s⁻¹;
- $N=$ 10¹⁷ cm⁻³;
- $A_n=A_m=$ 10⁻⁹ cm³ s⁻¹;
- two initial fillings, $n_0=$ 10¹⁶ cm⁻³ (weak) and 5 × 10¹⁶ cm⁻³ (strong).

**Afterglow at 300 K.** The release rate is $p=$ 0.174 s⁻¹. Equations (9) and (10) give:

| | weak filling | strong filling |
|---|---|---|
| $\tau$ (s) | 57.5 | 11.5 |
| $I$ at $t=0$ (cm⁻³ s⁻¹) | 1.74 × 10¹⁴ | 4.35 × 10¹⁵ |
| $I$ at $t=$ 600 s (cm⁻³ s⁻¹) | 1.33 × 10¹² | 1.54 × 10¹² |

The ratio of strong to weak intensity drops from 25.0 at the start to 1.16 at 600 s, as the loss of memory in (10) requires. At that time the weakly filled model still emits a fraction 0.00764 of its initial intensity. Your exponential with the same $p$ would leave a fraction 4.60 × 10⁻⁴⁶.

**Heating at 1 K/s from 200 K.** Here the same two fillings are prepared at the starting temperature. Solving (12) gives $T_m=$ 317.2 K for the weak filling and 299.7 K for the strong one.

**Consistency.** During the afterglow the magnitude of (16) is 1.74 × 10⁻⁹. During the ramp up to the peak, the first term of (16) is at most 7.54 × 10⁻⁹ in magnitude and the second at most 3.80 × 10⁻⁸, for either filling. The model thus satisfies its quasi-equilibrium premise, and filling the traps more strongly lowers its glow peak by 17.5 K.